# Subbands from scaled Airy functions: matching linear segments without overflow

A self-consistent calculation of an inversion layer solves two equations, and one has to decide whether they can share a mesh. Poisson's equation needs the whole depletion layer, often more than 100 nm. The electrons lie mostly in the first few nanometres. If the Schrödinger solver breaks down in the far part of the depletion layer, it needs its own shorter domain, with a cut that must be justified again for every level and bias. If it does not, one mesh serves both. With a piecewise-linear potential and Airy functions, the choice depends on how the segments are matched.

## The direct scheme

The algebra is in atomic units. Let $z$ be the depth from the oxide interface, $E$ the energy of motion along $z$, and $V$ the electron potential energy. In the one-band effective-mass model

$$-\tfrac12\left(\frac{\psi'}{m}\right)'+V\psi=E\psi ,$$

where $\psi$ and $\psi'/m$ are continuous and $\psi=0$ at both outer ends. On each segment $m$ is constant and $V$ has constant slope $F$; both $m$ and $V$ may jump between segments.

For $F\neq0$ let $z_t$ be the point where the segment's line, extended if necessary, reaches $E$. Then $V-E=F(z-z_t)$, and

$$\psi''=2m(V-E)\psi=k^3(z-z_t)\psi,\qquad k=(2mF)^{1/3},$$

with the real cube root, so $k$ has the sign of $F$. The variable $\xi=k(z-z_t)$ turns this into Airy's equation $d^2\psi/d\xi^2=\xi\psi$. Since $z-z_t=(V-E)/F$ and $F=k^3/2m$,

$$\xi=\frac{2m(V-E)}{k^2},\qquad \psi=a\,\mathrm{Ai}(\xi)+b\,\mathrm{Bi}(\xi).$$

The direct scheme carries the pair $(a,b)$ from segment to segment and adjusts $E$ until the last boundary condition holds. It has two separate faults.

## First fault: a distant reference point

For large positive $\xi$, Ai falls as $e^{-\zeta}$ and Bi grows as $e^{\zeta}$, apart from powers of $\xi$, with $\zeta=\frac23\xi^{3/2}$. Put $\kappa^2=2m(V-E)$, so that $\xi=\kappa^2/k^2$. Then

$$\zeta=\frac23\frac{\kappa^3}{|k|^3}=\frac{\kappa^3}{3m|F|}.$$

The slope stands in the denominator. The exponent measures the decay from the extrapolated turning point $z_t$, which may lie far outside the segment. The change of $\psi$ across the segment is governed by the difference of $\zeta$ between its ends, which for a nearly flat segment of length $h$ is about $\kappa h$.

A depletion layer produces this situation by itself, because its field vanishes at its edge. In the InP example below, the last segment is 2 nm long, with slope $1.448\times10^{-4}$ eV/nm and $V-E=1.238$ eV at its left end. Its turning point is $1.238/(1.448\times10^{-4})\approx8550$ nm away. There $\xi=575$ and $\zeta=9187$, so Bi is of order $10^{3989}$, whereas the actual decay exponent across the segment is 3.22.

Refinement makes this worse. With uniform doping the field is proportional to the distance from the edge, so the mean slope of the last segment is proportional to $h$. Halving $h$ roughly doubles $\zeta$ and halves the real decay.

In double precision $e^{\zeta}$ exceeds the largest number at $\xi=104.3$. The place of failure follows from $\xi\propto(V-E)F^{-2/3}$. The last segment has its midpoint 1 nm from the edge, so a segment with midpoint $d$ nm from the edge has $\xi\approx575\,d^{-2/3}$, as long as $V-E$ hardly changes. This exceeds 104.3 for $d<12.9$. The midpoints lie at 1, 3, 5, 7, 9, 11 and 13 nm, so six segments should fail. Evaluating the unscaled functions gives six failures, beginning at a depth of 124 nm.

## Second fault: the wrong solution grows

Suppose the functions are rescaled so that nothing overflows, but the solution is still carried from the interface inward. A bound state decays as $e^{-S}$, where $S=\int\kappa\,dz$ over the forbidden region. A rounding error contains some of the growing solution, which increases as $e^{S}$. Relative to the wanted solution the error grows as $e^{2S}$.

For the lowest level below, $S=165.5$ up to the depletion edge, so the factor is $e^{331}\approx10^{144}$, against an initial relative error near $10^{-16}$. A common scale factor multiplies both solutions and leaves this ratio unchanged. The end value still changes sign close to a level, so the energy may survive, but the wave function needed for the density does not. Propagation from the interface inward must therefore be given up. Carrying the solution the other way, from the depletion edge toward the gate, follows the growing solution in the InP and does work in this example. Only the oxide is then crossed in the unstable direction; there $S\approx19$, and an error of $10^{-16}e^{19}\approx2\times10^{-8}$ of the interface amplitude does not harm the density. With thick barriers on both sides of the well neither direction is safe, and one has to match from both ends or solve for all unknowns together. A scheme that does not depend on this choice is preferable.

## Node values as unknowns

Both faults suggest using the values of $\psi$ at the nodes. They do not refer to a distant turning point, and they can be solved for together. Let subscripts 0 and 1 mark the left and right ends of a segment, and define

$$D=\mathrm{Ai}_0\mathrm{Bi}_1-\mathrm{Bi}_0\mathrm{Ai}_1 .$$

The solution with end values $u_0,u_1$ is

$$u=\frac{u_0[\mathrm{Ai}(\xi)\mathrm{Bi}_1-\mathrm{Bi}(\xi)\mathrm{Ai}_1]+u_1[\mathrm{Ai}_0\mathrm{Bi}(\xi)-\mathrm{Bi}_0\mathrm{Ai}(\xi)]}{D}.$$

At $\xi_0$ the second bracket vanishes and the first equals $D$; at $\xi_1$ the roles are exchanged. To differentiate, use $d/dz=k\,d/d\xi$ and the Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}=1/\pi$. With

$$P=\mathrm{Ai}'_0\mathrm{Bi}_1-\mathrm{Bi}'_0\mathrm{Ai}_1,\qquad Q=\mathrm{Ai}_0\mathrm{Bi}'_1-\mathrm{Bi}_0\mathrm{Ai}'_1,$$

the end slopes are

$$u'_0=\frac kD\left(Pu_0+\frac{u_1}{\pi}\right),\qquad u'_1=\frac kD\left(-\frac{u_0}{\pi}+Qu_1\right).$$

Let $p=u'/2m$. Writing $-p_0=K_{00}u_0+K_{01}u_1$ and $p_1=K_{01}u_0+K_{11}u_1$ gives

$$K_{00}=-\frac{kP}{2mD},\quad K_{11}=\frac{kQ}{2mD},\quad K_{01}=-\frac{k}{2\pi mD}.$$

At an interior node $p$ from the left must equal $p$ from the right. Adding the $p_1$ row of the left segment to the $-p_0$ row of the right segment expresses this as one row of $K(E)u=0$. The matrix $K$ is symmetric and tridiagonal, and jumps of $m$ or $V$ need no extra rule.

## Removing the exponentials

For $\xi>0$ write $\mathrm{Ai}=e^{-\zeta}\mathrm{ai}$ and $\mathrm{Bi}=e^{\zeta}\mathrm{bi}$, and scale the derivatives by the same factors. For $\xi\le0$ set $\zeta=0$ and leave the functions as they are. The scaled functions can be computed directly, without first forming the large and small numbers. With $\delta=\zeta_1-\zeta_0$,

$$D=e^{\delta}\,\mathrm{ai}_0\mathrm{bi}_1-e^{-\delta}\,\mathrm{bi}_0\mathrm{ai}_1 ,$$

and $P$ and $Q$ have the same two prefactors. The large exponents have combined into their difference. Now multiply $D,P,Q$ by $e^{-|\delta|}$ and mark the results by a tilde. For $\delta\ge0$,

$$\tilde D=\mathrm{ai}_0\mathrm{bi}_1-e^{-2\delta}\,\mathrm{bi}_0\mathrm{ai}_1 ,$$

while for $\delta<0$ the factor $e^{-2|\delta|}$ multiplies the first term instead. The ratios $P/D$ and $Q/D$ are unchanged, and

$$K_{01}=-\frac{k}{2\pi m}\,\frac{e^{-|\delta|}}{\tilde D}.$$

No positive exponent is left. In a forbidden segment $\tilde D$ cannot vanish either: $\mathrm{Ai}/\mathrm{Bi}$ has derivative $-1/(\pi\mathrm{Bi}^2)$, so it is strictly decreasing and takes different values at the two ends.

One loss of digits is easily avoided. Subtracting two values of $\zeta$ near 9000 to obtain 3 discards three or four digits. This is harmless on the present mesh, but the loss grows as the slope tends to zero. When both $\xi$ are positive, put $r=\sqrt\xi$ and use $r_1-r_0=(\xi_1-\xi_0)/(r_1+r_0)$:

$$\delta=\frac23(r_1^3-r_0^3)=\frac23\,kh\,\frac{\xi_0+r_0r_1+\xi_1}{r_0+r_1}.$$

Here $\xi_1-\xi_0=kh$ is known without subtraction.

Two limits show what the matrix does. In a nearly flat forbidden segment with $F>0$, the leading forms are $\mathrm{ai}\approx\xi^{-1/4}/2\sqrt\pi$, $\mathrm{bi}\approx\xi^{-1/4}/\sqrt\pi$, $\mathrm{ai}'\approx-\xi^{1/4}/2\sqrt\pi$ and $\mathrm{bi}'\approx\xi^{1/4}/\sqrt\pi$. They give $\tilde D\approx(1-e^{-2\delta})/2\pi\sqrt\xi$ and $\tilde Q\approx(1+e^{-2\delta})/2\pi$. Since $k\sqrt\xi=\kappa$ and $\delta\approx\kappa h$,

$$K_{00}\approx K_{11}\approx\frac{\kappa}{2m}\coth\kappa h,\qquad K_{01}\approx-\frac{\kappa}{2m\sinh\kappa h}.$$

These are the results for a constant barrier, and they replace the Airy expressions when $F=0$. In an allowed flat segment, $\kappa=iq$ turns them into $(q/2m)\cot qh$ and $-q/(2m\sin qh)$. In the last InP segment $\kappa=0.0853$ and $\kappa/2m=0.533$. With $\delta=3.224$ the limit gives $0.535$ and $-0.0425$; the Airy formulas give $K_{00}=0.5348$, $K_{11}=0.5349$ and $K_{01}=-0.0425$.

The other limit is a truly opaque segment. For a rising potential, $\delta\to\infty$. Then $K_{01}$ underflows to zero and

$$K_{00}\to-\frac{k}{2m}\frac{\mathrm{Ai}'_0}{\mathrm{Ai}_0}.$$

This is the condition for a solution that decays forever to the right. For a falling potential $\delta\to-\infty$, and Bi takes the place of Ai; that solution too decays to the right across the segment. In both cases underflow replaces the far side by the correct decaying closure.

## Counting levels

It is tempting to search for zeros of $\det K(E)$. But $K$ has poles where $D=0$, that is, where a segment with both ends clamped to zero has a level of its own, and close pairs of roots can be missed. A count of the levels below $E$ avoids both difficulties.

For continuous functions that vanish at the outer ends, define

$$A(f,g)=\int\left[\frac{f'g'}{2m}+(V-E)fg\right]dz .$$

Expanding $f$ in normalized eigenfunctions with coefficients $c_n$ gives $A(f,f)=\sum_n(E_n-E)c_n^2$. The number of levels below $E$ is therefore the largest dimension of a space on which $A$ is negative: any larger space contains a function orthogonal to all the lower eigenfunctions, and for it $A\ge0$.

Let $E$ not be a clamped level. Split $f=u+w$, where $u$ solves the equation inside every segment and has the node values of $f$, so that $w$ vanishes at every node. Integration by parts on each segment gives

$$A(u,w)=\sum_j\left[\frac{u'w}{2m}\right]_0^1+\sum_j\int_j w\left[-\frac{u''}{2m}+(V-E)u\right]dz=0 .$$

The two parts do not mix, so their numbers of negative directions add. The same integration gives $A(u,u)=\sum_j(u_1p_1-u_0p_0)=u^{T}Ku$. Hence

$$N(E)=\sum_jN_j(E)+n_-[K(E)],$$

where $N_j$ counts the levels of clamped segment $j$ below $E$ and $n_-$ is the number of negative eigenvalues.

To find $n_-$, complete squares from the first node onward. The pivots are $d_1=K_{1,1}$ and $d_i=K_{i,i}-K_{i-1,i}^2/d_{i-1}$, with global node indices, and $n_-$ is the number of negative $d_i$. An accidental zero pivot is replaced by a tiny number.

To find $N_j$, take the solution $\varphi$ with $\varphi=0$ and fixed slope at the left end. Differentiate its equation with respect to $E$, multiply by $\varphi$, and subtract the original equation times $\varphi_E=\partial\varphi/\partial E$. This gives $(\varphi_E\varphi'-\varphi\varphi'_E)'=2m\varphi^2$. At a zero $z_*$ of $\varphi$, integration from the left end yields $\varphi_E\varphi'>0$, so $dz_*/dE=-\varphi_E/\varphi'<0$. As $E$ rises, zeros enter at the right end, one at each clamped level, and move left. They cannot leave at the left end, where the slope is fixed and nonzero. So $N_j$ is the number of interior zeros of $\varphi$.

Write $\mathrm{Ai}=M\sin\theta$ and $\mathrm{Bi}=M\cos\theta$. Then $\varphi\propto M\sin(\theta_0-\theta)$, and the Wronskian gives $d\theta/d\xi=-1/(\pi M^2)$, so $\theta$ is monotonic. Therefore

$$N_j=\left\lceil\frac{|\theta_1-\theta_0|}{\pi}\right\rceil-1 .$$

The asymptotic form $\theta\approx\frac23|\xi|^{3/2}+\pi/4$ selects the branch for negative $\xi$; for positive $\xi$, $\theta$ lies between 0 and $\pi/6$. A flat allowed segment has $qh$ in place of the phase difference. Bisection on $N(E)$ then isolates each level.

## Densities

At a level, the node values are the null vector of $K$. Keep the end values of a segment fixed and differentiate $u^{T}K_ju$ with respect to $E$. The explicit $-E$ in $A$ gives $-\int_ju^2dz$. The change of $u$ vanishes at the ends, so it contributes nothing, by the integration by parts used above. Thus

$$\int_ju^2\,dz=-u^{T}\frac{\partial K_j}{\partial E}u .$$

This supplies the charge in each segment without quadrature. The mean depth follows from adding a small potential $fz$: by first-order perturbation theory $\langle z\rangle=dE/df$ at $f=0$. Both derivatives are taken here by central differences.

The representation fails if a level coincides with a clamped level of some segment, since $K$ then has a pole there. An extra node inside that segment, away from the zeros of its clamped solution $\varphi$, cures this without changing the potential. In allowed segments with very large $|\xi|$, the rounding error of the phase grows in proportion to $|\xi|^{3/2}$, and the flat-segment formulas with the midpoint potential become preferable once their own error, which comes from neglecting the slope, is the smaller one.

## An InP inversion layer

The example has rough typical parameters for p-type InP under aluminium oxide at 300 K: masses 0.08 and 0.25 electron masses, relative permittivities 12.5 and 9, a 2.5 eV barrier, a 1.34 eV gap and 5 nm of oxide. The acceptor density is $10^{17}$ cm$^{-3}$, the depletion width 136 nm and the electron density $10^{12}$ cm$^{-2}$. Hard walls stand at the gate and at the depletion edge. The oxide is one segment; segments are 0.5 nm long in the first 20 nm of InP and 2 nm beyond.

The depletion charge is $10^{17}\times136\times10^{-7}=1.36\times10^{12}$ cm$^{-2}$. With the electrons, $2.36\times10^{12}$ charges per cm$^2$ give a surface field of 0.342 MV/cm in InP and $0.342\times12.5/9=0.475$ MV/cm in the oxide. The potential was iterated to self-consistency in the Hartree approximation. Subband $i$ holds $(mk_BT/\pi)\ln[1+e^{(\mu-E_i)/k_BT}]$ electrons per area, with $\mu$ the Fermi level, and four subbands were kept. The small charge in the oxide was assigned to the InP.

Measured from the InP band edge at the interface, the levels are 0.153, 0.258, 0.338 and 0.406 eV. They hold 96.9%, 3.0%, 0.14% and 0.01% of the electrons. The lowest level is 0.00562 hartree. Its mean depth is 3.45 nm, or 34.5 angstrom, and 0.37% of its probability lies in the oxide.

A single triangular well with an impenetrable interface gives an upper bound. Its ground level has $\mathrm{Ai}(\xi_0)=0$, so $E=2.338\,(F^2/2m)^{1/3}$, which is 0.192 eV for the surface field. The true potential in the InP lies below this straight line because the field falls with depth, and a finite oxide barrier admits more trial functions. Both lower the minimum of the energy; together they account for the 0.039 eV difference.

The mesh error can be estimated too. For constant $V''$, a chord differs from $V$ by $V_{\rm chord}-V=\frac12V''s(h-s)$ at distance $s$ from its left end, with mean $V''h^2/12$. To first order a level shifts by $\langle V''\rangle h^2/12$, which is downward here because $V''<0$. For the lowest level this gives about 0.05 meV. Spreading the charge uniformly within each segment adds a downward shift of similar size. Halving all InP segments and repeating the self-consistent calculation raised the lowest level by 0.07 meV. If the error scales as $h^2$, the original mesh was about 0.09 meV too low.

## Beside a real device

The Fermi level lies 0.121 eV above the bulk valence edge, close to $k_BT\ln(10^{19}/10^{17})=0.119$ eV for a rough valence-band density of states of $10^{19}$ cm$^{-3}$, so the chosen width suits a layer without substrate bias. The surface field is below the rough 0.5 MV/cm at which InP breaks down. The largest neglected shift that was sized is exchange. For an ideal two-dimensional layer at zero temperature, the state at the subband bottom shifts by $-k_F/\epsilon$, with $k_F=\sqrt{2\pi N}$ for $N$ electrons per area and $\epsilon$ the relative permittivity of InP: $-29$ meV. Finite thickness and temperature reduce its magnitude, so in this one-subband estimate, with the permittivity of InP everywhere, it is a bound. Nonparabolicity, from $-\alpha\langle(E-V)^2\rangle$ in the InP with $\alpha=(1-m)^2/E_g=0.63$ eV$^{-1}$ and $E_g$ the gap, is estimated to lower the level by 3 meV; the figure depends on how the nonparabolic equation is matched at the oxide, and is good only to a factor of about two. The upper levels are lowered more, by roughly 5 to 15 meV from the second to the fourth, and these shifts together with the heavier in-plane mass lower the Fermi level by about 6 meV. The share of the second subband rises from 3.0% to about 3.3%, mainly because the second level drops more than the first. The image energy due to the oxide is about 1 meV at the mean depth. It varies as $1/z$, which favours small depths, so its average over the level, leaving out the first 0.1 nm, is larger: about 2 meV upward. The gate barrier factor $e^{-2\int\kappa dz}$ is $2\times10^{-17}$, so the hard gate wall is harmless for the level. A metal gate behind the 5 nm of oxide adds an attractive image term of about 4 meV averaged over the level, so the net image shift is about 2 meV downward rather than upward. Interface traps, disorder and correlation are not sized. Traps can hold charge comparable with the electron layer and so change the gate voltage needed for this density. The lowest level is thus 0.15 eV within this model, and by the estimate above exchange lowers it by less than 0.03 eV.

The shared mesh is therefore sound here: its discretization error is far smaller than the physical uncertainty, and the far depletion layer needs no separate cut.
